# Interface Exchange as a Rotating Field on a Uniaxial Antiferromagnet

A ferromagnetic film (FM) of thickness $t_F$ and magnetization $M_s$ lies on an antiferromagnetic film (AF) of thickness $t\equiv t_{AF}$ and uniaxial anisotropy constant $K\equiv K_{AF}$. All moments turn in the film plane. The FM is uniform and points at angle $\theta$ from the easy axis of the AF. The AF order is rigid through the thickness, and its sublattice at the interface points at angle $\alpha$ from the same axis. The interface exchange energy per area is $-J\cos(\theta-\alpha)$ with $J>0$, so it favours parallel alignment. The AF has no net moment and is taken not to feel the applied field directly. At given $\theta$ its energy per area is

$$E(\alpha;\theta)=Kt\sin^2\alpha-J\cos(\theta-\alpha),\qquad r\equiv\frac{J}{Kt}.$$

The system starts at $\alpha=\theta=0$, and the FM turns through at least $180^\circ$. Temperature is zero at first, and the AF is overdamped: $\eta\,d\alpha/dt'=-\partial E/\partial\alpha$, with $t'$ the time and $\eta$ a damping constant.

A Stoner-Wohlfarth particle with moment density $M$ in a field $H$ at angle $\theta$ has energy density $K\sin^2\alpha-\mu_0MH\cos(\theta-\alpha)$. Dividing $E$ by $t$ gives the same form, with $J/t$ in place of $\mu_0MH$. The FM therefore acts on the AF as a field of fixed strength and turning direction. The usual reduced field $h=\mu_0MH/(2K)$ becomes $h=J/(2Kt)=r/2$.

The claim to be examined is that $Kt>J$ prevents irreversible switching. It does, but it is not the only range without jumps. For $r<1$ the AF stays in its original well and returns. For $1<r<2$ it jumps irreversibly if the FM turns slowly. For $r>2$ it follows the FM without any jump, and the bias is lost. Under slow rotation, $Kt>J$ is thus the condition for the AF to keep its original orientation.

Since $\partial\cos(\theta-\alpha)/\partial\alpha=+\sin(\theta-\alpha)$, the first two derivatives are

$$\frac{1}{Kt}\frac{\partial E}{\partial\alpha}=\sin2\alpha-r\sin(\theta-\alpha),$$

$$\frac{1}{Kt}\frac{\partial^2E}{\partial\alpha^2}=2\cos2\alpha+r\cos(\theta-\alpha).$$

A minimum requires the first to vanish and is stable when the second is positive. It can disappear only where both vanish:

$$r\sin(\theta-\alpha)=\sin2\alpha,\qquad r\cos(\theta-\alpha)=-2\cos2\alpha.$$

Squaring and adding removes $\theta$:

$$r^2=\sin^22\alpha+4\cos^22\alpha=1+3\cos^22\alpha.$$

The right side lies between 1 and 4, so a minimum can be lost at some FM angle only if $1\le r\le2$, that is, $Kt\le J\le2Kt$.

The same pair of equations gives the astroid. Writing $\theta=(\theta-\alpha)+\alpha$ and expanding,

$$r\cos\theta=-2\cos2\alpha\cos\alpha-\sin2\alpha\sin\alpha=-2\cos\alpha(\cos2\alpha+\sin^2\alpha)=-2\cos^3\alpha,$$

$$r\sin\theta=\sin2\alpha\cos\alpha-2\cos2\alpha\sin\alpha=2\sin\alpha(\cos^2\alpha-\cos2\alpha)=2\sin^3\alpha.$$

With $h=r/2$ the field components at instability are $(-\cos^3\alpha,\sin^3\alpha)$. This curve comes closest to the origin at $\alpha=45^\circ$, where its radius is $1/2$ and $\theta=135^\circ$. The turning field traces a circle of radius $r/2$, and for $r<1$ this circle lies wholly inside the astroid.

Trapping for $r<1$ can also be shown directly from the torque. At $\alpha=45^\circ$ the first derivative is $Kt[1-r\sin(\theta-45^\circ)]\ge Kt(1-r)>0$, which drives $\alpha$ back down. At $\alpha=-45^\circ$ it is $Kt[-1-r\sin(\theta+45^\circ)]\le-Kt(1-r)<0$, which drives $\alpha$ back up. Both statements hold for every $\theta$, so an overdamped AF cannot leave the interval, however fast the FM turns. The bound can be tightened. Define

$$\alpha_{\max}=\tfrac12\arcsin r .$$

For $\alpha_{\max}\le\alpha\le45^\circ$ we have $\sin2\alpha\ge r\ge r\sin(\theta-\alpha)$, so the torque never increases $\alpha$ there. By mirror symmetry the same holds on the negative side, and therefore $|\alpha|\le\alpha_{\max}<45^\circ$.

There is also exactly one equilibrium in this well. Let $s=\sin(\theta-\alpha)$ at an equilibrium with $|\alpha|<45^\circ$. Then $\sin2\alpha=rs$ and $2\cos2\alpha=2\sqrt{1-r^2s^2}>0$. This term outweighs $r|\cos(\theta-\alpha)|=r\sqrt{1-s^2}$, because the difference of the squares is

$$4(1-r^2s^2)-r^2(1-s^2)=4-r^2(1+3s^2)\ge4(1-r^2)>0.$$

Every equilibrium in the well is thus a stable minimum, where the first derivative crosses zero upwards. That derivative is negative at $-45^\circ$ and positive at $45^\circ$, and two successive upward crossings would need a downward one between them. There is one crossing, and it moves smoothly with $\theta$. Under slow rotation $\alpha$ is a single-valued function of $\theta$, so the path retraces without loss. At $\theta=180^\circ$, $\alpha=0$ satisfies the equilibrium equation and is therefore the state occupied. The AF has tilted and come back. Under slow rotation the largest tilt is $\alpha_{\max}$, reached when $\sin(\theta-\alpha)=1$, at $\theta=90^\circ+\alpha_{\max}$. For thick films it is approximately $r/2$ in radians.

The inequality must be strict. At $r=1$ and $\theta=135^\circ$, the state $\alpha=45^\circ$ has first derivative $Kt(1-1)=0$ and second derivative $Kt(0+0)=0$. The third is

$$\frac{1}{Kt}\frac{\partial^3E}{\partial\alpha^3}=-4\sin2\alpha+r\sin(\theta-\alpha)=-4+1=-3.$$

For a small displacement $u$ the energy changes by $-\tfrac12Ktu^3$, which is downhill towards larger $\alpha$. This is an inflection, not a minimum. A numerical search that followed the AF downhill in energy alone, with the FM turned in $1^\circ$ steps, placed the change from returning to switching at $r=0.9999$, which is $r=1$ within the search resolution of $2\times10^{-4}$.

For $1<r<2$ the branch that starts at $\alpha=0$ can be written with $\theta$ as a function of $\alpha$:

$$\theta(\alpha)=\alpha+\arcsin\frac{\sin2\alpha}{r}.$$

The argument of the arcsine stays below 1, so $\theta-\alpha$ stays below $90^\circ$ and $\cos(\theta-\alpha)>0$. Differentiation gives

$$\frac{d\theta}{d\alpha}=1+\frac{2\cos2\alpha}{r\cos(\theta-\alpha)}=\frac{r\cos(\theta-\alpha)+2\cos2\alpha}{r\cos(\theta-\alpha)}.$$

The numerator is the stability expression. While the state is stable, $\alpha$ grows with $\theta$; where stability ends, $\theta(\alpha)$ has its maximum and the branch cannot be continued to larger $\theta$. Because $\cos(\theta-\alpha)>0$, the condition $r\cos(\theta-\alpha)=-2\cos2\alpha$ requires $\cos2\alpha<0$, which selects the negative root:

$$\cos2\alpha_c=-\sqrt{\frac{r^2-1}{3}},\qquad\theta_c=\alpha_c+\arcsin\frac{\sin2\alpha_c}{r}.$$

As $r$ rises from 1 to 2, $\alpha_c$ goes from $45^\circ$ to $90^\circ$ and $\theta_c$ from $135^\circ$ to $90^\circ$.

To find where the AF lands, note that $\partial E/\partial\alpha$ contains only first and second harmonics of $\alpha$ and so has at most four zeros per turn. At $\theta_c$ a minimum and a maximum merge and vanish, which leaves one minimum. Let $\alpha_0(\theta)$ denote the original branch. The energy is unchanged under $\alpha\to180^\circ-\alpha$, $\theta\to180^\circ-\theta$, so the other well is $\alpha=180^\circ-\alpha_0(180^\circ-\theta)$. The AF lands there, and the branch leads on to $\alpha=180^\circ$ at $\theta=180^\circ$. If the FM turns back, the AF jumps again at the mirror angle $180^\circ-\theta_c$.

The jumps cost energy. On a smooth branch $\partial E/\partial\alpha=0$, so $dE/d\theta=\partial E/\partial\theta=J\sin(\theta-\alpha)$, which is the torque supplied by whatever turns the FM. After a full turn $E$ has its initial value, so the work done equals the energy lost in two equal jumps. Just above $r=1$ this loss is already finite. The AF leaves $\alpha=45^\circ$ at $\theta=135^\circ$, where $E=\tfrac12Kt$. At $r=1$ the original branch obeys $\sin2\alpha=\sin(\theta-\alpha)$, hence $\alpha_0=\theta/3$, and the landing angle is $180^\circ-15^\circ=165^\circ$. There

$$\frac{E}{Kt}=\sin^2165^\circ-\cos30^\circ=\frac{2-\sqrt3}{4}-\frac{\sqrt3}{2}=\frac12-\frac{3\sqrt3}{4}.$$

The drop per jump is $3\sqrt3/4\approx1.30$ in units of $Kt$. Within this model, the rotational loss sets in abruptly when the thickness falls below $J/K$.

The jump also needs time. At $\theta=180^\circ$ the derivative is $Kt\sin\alpha(2\cos\alpha-r)$, and the second derivative at $\alpha=0$ is $Kt(2-r)$. For $r<2$ the original orientation is therefore still a minimum once the FM has fully reversed. A fast FM can cross the unstable range of angles before the AF has moved over. Integrating the overdamped equation for $r=1.5$, with the FM held at $180^\circ$ after its turn, gave a final AF angle of $180.0^\circ$ at a rotation rate of $0.01\,Kt/\eta$ and $0.0^\circ$ at $10\,Kt/\eta$. So $Kt>J$ is sufficient at any speed for the AF to keep its original orientation, but it is necessary only when the FM turns slowly.

For $r>2$ no minimum can appear or vanish at any $\theta$. When $J$ dominates there is a single minimum near $\alpha=\theta$, so there is a single minimum throughout this range. It moves continuously, reaching $\alpha=180^\circ$ at $\theta=180^\circ$. The energy is then $-J$, the same as at the start, so neither FM direction is preferred. At $r=2$ the followed path meets its degenerate point at $\alpha=\theta=90^\circ$. There the third derivative vanishes, and the fourth, $Kt[-8\cos2\alpha-r\cos(\theta-\alpha)]=6Kt$, is positive. The state is still a minimum, and no jump occurs.

For $r<1$, by contrast, $E=-J$ at $\theta=0$ and $E=+J$ at $\theta=180^\circ$. This difference of $2J$ is the origin of the bias. To find the bias field, let the FM have no anisotropy of its own and add $-b\cos\theta$ to the energy, with $b=\mu_0M_st_FH$ and $H$ along $\theta=0$. Equilibrium of the FM requires

$$b\sin\theta+J\sin(\theta-\alpha)=0.$$

The magnetization component along the axis vanishes at $\theta=90^\circ$. The AF then obeys $2\sin\alpha\cos\alpha=r\cos\alpha$, so $\sin\alpha=r/2$, and $b=-J\cos\alpha$. The opposing field has magnitude

$$\mu_0H_{eb}=\frac{J}{M_st_F}\sqrt{1-\frac{r^2}{4}}.$$

This state is stable against joint motion of both angles. The second derivatives are $E_{\theta\theta}=J\sin\alpha$, $E_{\theta\alpha}=-J\sin\alpha$ and $E_{\alpha\alpha}=2Kt\cos2\alpha+J\sin\alpha$. Their determinant, $2KtJ\sin\alpha\cos2\alpha$, is positive because $\sin\alpha<1/2$. If the FM has its own anisotropy the loop can have two switching fields, and the formula is not claimed to give their midpoint. The absence of jumps for $r>2$ refers to an imposed FM angle. In a field along the easy axis both angles are free, and the state $\theta=\alpha=0$ has determinant $(b+J)(2Kt+J)-J^2$, which vanishes at $b=-J/(1+r/2)$. For $r=2.5$ the FM and AF reverse together there in a jump, so the loop is unbiased but has a coercivity of about $0.44\,J$ in $b$.

Temperature adds a further requirement. At $\theta=180^\circ$ the energy is $Kt(\sin^2\alpha+r\cos\alpha)$. Its maximum lies at $\cos\alpha=r/2$ and equals $Kt(1+r^2/4)$, while the original state has energy $Ktr$. For a grain of area $S$ that rotates as a unit, the barrier is

$$\Delta_{180}=KtS\left(1-\frac r2\right)^2.$$

At $\theta=135^\circ$, put $\alpha=45^\circ+x$. Then $\sin^2\alpha=\tfrac12(1+\sin2x)$ and $\cos(\theta-\alpha)=\sin x$, so $E/Kt=\tfrac12+\sin x(\cos x-r)$. Stationary points satisfy $2\cos^2x-r\cos x-1=0$, with positive root $\cos x_0=(r+\sqrt{r^2+8})/4$. The minimum is at $-x_0$ and the maximum at $+x_0$, so

$$\Delta_{135}=2KtS\sin x_0(\cos x_0-r).$$

This vanishes at $r=1$, where $\cos x_0=1$. The athermal condition marks the thickness above which a barrier exists at every FM angle, not the thickness at which the bias lasts.

For an example in the regime of an IrMn/CoFe pinning bilayer, take the rough values $K=4\times10^5\ \mathrm{J/m^3}$, $J=0.6\ \mathrm{mJ/m^2}$, $M_s=1.5\times10^6\ \mathrm{A/m}$, $t_F=4\ \mathrm{nm}$, round AF grains of diameter $10\ \mathrm{nm}$, and $300\ \mathrm K$. The critical thickness is

$$t_c=\frac JK=\frac{0.6\times10^{-3}}{4\times10^5}\ \mathrm m=1.5\ \mathrm{nm}.$$

With all else fixed, four AF thicknesses cover the three regimes. At 8 nm, $Kt=3.2\ \mathrm{mJ/m^2}$ and $r=0.1875$. The largest tilt is $5.4^\circ$. A rigid AF would give a bias of $0.6\times10^{-3}/(1.5\times10^6\times4\times10^{-9})\ \mathrm T=100\ \mathrm{mT}$, and the tilt lowers this to 99.6 mT. At 2 nm, $r=0.75$, the tilt reaches $24.3^\circ$ and the bias is 92.7 mT. Both films return to $\alpha=0$.

At 1 nm, $r=1.5$ and the AF jumps at $\theta_c=95.7^\circ$, from $65.1^\circ$ to $137.3^\circ$. In units of $Kt$ the energy falls from $0.823-1.5\cos30.6^\circ=-0.468$ to $0.460-1.5\cos41.6^\circ=-0.662$. Two such drops with $Kt=0.4\ \mathrm{mJ/m^2}$ give a loss of $0.155\ \mathrm{mJ/m^2}$ per full turn in the limit of slow rotation; at moderate speed viscous drag on the AF adds to it, but at rotation rates $\omega\gg Kt/\eta$ the AF barely moves and the loss per turn falls as $\pi J^2/(\eta\omega)$, to $0.094\ \mathrm{mJ/m^2}$ at $\omega=30\,Kt/\eta$. At 0.6 nm, $r=2.5$, the AF also ends at $180^\circ$, but its path retraces with no gap.

The thermal numbers change the verdict on the 2 nm film. With $S=78.5\ \mathrm{nm^2}$, $KtS$ is about $15.2\,k_BT$, and the barrier with the FM reversed is $15.2\times(0.625)^2=5.9\,k_BT$. With an assumed attempt time of 1 ns, the escape time $\tau_0e^{\Delta/k_BT}$ is about $4\times10^{-7}\ \mathrm s$. At $\theta=135^\circ$ the barrier is only $2.0\,k_BT$. The film passes the condition $Kt>J$ but cannot hold a lasting bias. The 8 nm film has $49.8\,k_BT$ with the FM reversed and $45.2\,k_BT$ at $135^\circ$. Ten years require $40.3\,k_BT$, which for rigid rotation with the FM reversed means a thickness of 6.7 nm, about 4.5 times $t_c$.

The assumption of rigid order can be sized for small angles. With AF exchange stiffness $A$ and local angle $\varphi(z)$, the energy per area is $\int_0^t(A\varphi'^2+K\varphi^2)\,dz$. Minimizing it gives $\varphi''=\varphi/\delta^2$ with $\delta=\sqrt{A/K}$. For angle $\varphi_0$ at the interface and a free far surface, $\varphi=\varphi_0\cosh[(t-z)/\delta]/\cosh(t/\delta)$. Integration by parts reduces the energy to $-A\varphi_0\varphi'(0)=K\delta\tanh(t/\delta)\,\varphi_0^2$. Relative to the rigid value $Kt\varphi_0^2$, the stiffness is

$$\frac{\tanh(t/\delta)}{t/\delta}.$$

For a rough $A=10^{-11}\ \mathrm{J/m}$, $\delta=5\ \mathrm{nm}$. The ratio is 0.971 at 1.5 nm, so a given small torque tilts the interface about 3% further there than in the rigid model. The threshold $t_c$ shifts far less. It is set by the largest anisotropy torque, $K\int_0^t\sin2\varphi\,dz$, and $\sin2\varphi$ is flat at its maximum at $45^\circ$, so a small spread of angles around $45^\circ$ lowers this torque only in second order. At 8 nm the stiffness ratio is 0.576, so the interface tilt would be nearer $9^\circ$ than $5.4^\circ$, and the bias about 98.7 mT instead of 99.6 mT. Direct action of the field is negligible here: for a rough AF susceptibility of $10^{-3}$ and a field equal to the rigid bias, its energy density is about $10^{-5}K$.

Real IrMn films are polycrystalline, and their anisotropy depends strongly on texture and atomic order, so $K$ and hence $t_c$ may differ considerably from these values. The coupling $J$ also depends on the sample. Grain sizes are spread, so a real film near its thermal limit holds a mixture of stable and unstable grains. The magnetic order of IrMn is also more complex than one uniaxial sublattice angle. Films of 1 nm and below are a few atomic layers thick, where bulk values of $K$ and even the existence of order at 300 K are doubtful; those two cases illustrate the regimes and do not predict a device. For the example's numbers, allowing for temperature moves the required thickness from 1.5 to 6.7 nm if the AF is to hold for ten years with the FM reversed. This figure assumes rigid rotation and $\tau_0=1\ \mathrm{ns}$. Allowing the twist raises it to 6.8 nm, holding the FM at $135^\circ$ raises it to 7.35 nm, and an attempt time of 1 ps raises it to 7.65 nm. As a design rule, $K_{AF}t_{AF}>J$ is a lower limit for coherent, overdamped grains under slow reversal, and the barrier condition must be met as well. The numerical output below lists the values for all four films.

## Computed values

```
numerical threshold of J/(K t): 0.9999
third derivative at r=1, units K t: -3.000
r=1.5 final AF angle, slow FM: 180.0 deg
r=1.5 final AF angle, fast FM: 0.0 deg
AF anisotropy K: 4.00e+05 J/m^3
interface exchange J: 0.60 mJ/m^2
FM magnetization: 1.50e+06 A/m
FM thickness: 4.0 nm
grain diameter: 10.0 nm
temperature: 300 K
attempt time: 1.0 ns
critical AF thickness J/K: 1.50 nm
rigid-AF bias field: 100.0 mT
8.0 nm film: K t = 3.20 mJ/m^2, r = 0.1875
8.0 nm film: AF angle at FM 180 deg: 0.0 deg
8.0 nm film: largest retrace gap: 0.0 deg
8.0 nm film: largest tilt: 5.40 deg
8.0 nm film: FM angle there: 95.40 deg
8.0 nm film: bias field: 99.6 mT
8.0 nm film: barrier, FM reversed: 49.8 kT
8.0 nm film: escape time there: 4.4e+12 s
8.0 nm film: lowest barrier: 45.2 kT
8.0 nm film: FM angle there: 135.0 deg
2.0 nm film: K t = 0.80 mJ/m^2, r = 0.7500
2.0 nm film: AF angle at FM 180 deg: 0.0 deg
2.0 nm film: largest retrace gap: 0.0 deg
2.0 nm film: largest tilt: 24.30 deg
2.0 nm film: FM angle there: 114.30 deg
2.0 nm film: bias field: 92.7 mT
2.0 nm film: barrier, FM reversed: 5.9 kT
2.0 nm film: escape time there: 3.7e-07 s
2.0 nm film: lowest barrier: 2.0 kT
2.0 nm film: FM angle there: 135.0 deg
1.0 nm film: K t = 0.40 mJ/m^2, r = 1.5000
1.0 nm film: AF angle at FM 180 deg: 180.0 deg
1.0 nm film: largest retrace gap: 82.8 deg
1.0 nm film: jump at FM angle: 95.7 deg
1.0 nm film: AF before jump: 65.1 deg
1.0 nm film: AF after jump: 137.3 deg
1.0 nm film: loss per full turn: 0.155 mJ/m^2
0.6 nm film: K t = 0.24 mJ/m^2, r = 2.5000
0.6 nm film: AF angle at FM 180 deg: 180.0 deg
0.6 nm film: largest retrace gap: 0.0 deg
barrier needed for ten years: 40.3 kT
AF thickness for ten years, FM reversed: 6.73 nm
AF exchange stiffness: 1.0e-11 J/m
AF twist length sqrt(A/K): 5.00 nm
twisted/rigid stiffness at 1.5 nm: 0.971
twisted/rigid stiffness at 8.0 nm: 0.576
AF susceptibility: 1.0e-03
AF field energy at bias field / K: 9.9e-06
```
